\section*{Backus averages of a (001) superlattice}

A periodic stack of elastic layers responds to a slowly varying load like one homogeneous crystal. Its six stiffness constants follow from two facts: the in-plane strains are the same in every layer, and so are the tractions on planes parallel to the interfaces. The derivation below uses these facts to eliminate the quantities that jump from layer to layer. It ends with a Si/Ge (001) superlattice.

\subsection*{Conventions and premises}

The axes \(x_1,x_2,x_3\) lie along [100], [010] and [001] of every layer, and \(x_3\) is the layer normal. Tensile stress is positive. Voigt notation is used with engineering shear strains,
\begin{equation}
(\varepsilon_1,\dots,\varepsilon_6)=(\varepsilon_{11},\varepsilon_{22},\varepsilon_{33},2\varepsilon_{23},2\varepsilon_{13},2\varepsilon_{12}),
\end{equation}
and the stresses \(\sigma_1,\dots,\sigma_6\) have the same order of indices without the factors of 2. Layer \(i\) has thickness \(h_i\), the period is \(d=\sum_i h_i\), and the thickness fractions are \(f_i=h_i/d\). Angle brackets denote the average over one period,
\begin{equation}
\langle g\rangle=\frac1d\int_0^d g(x_3)\,dx_3 ,
\end{equation}
which equals \(\sum_i f_i g_i\) for a quantity that is constant in each layer. A star marks an effective constant.

The premises are:
\begin{enumerate}
\item Strains are small and each layer is linearly elastic and homogeneous. The reference state is free of stress.
\item Each layer has tetragonal symmetry with the six constants \(C_{11},C_{12},C_{13},C_{33},C_{44},C_{66}\). A cubic layer is the special case \(C_{13}=C_{12}\), \(C_{33}=C_{11}\), \(C_{66}=C_{44}\).
\item The elastic energy density of each layer is positive for every nonzero strain. Hence \(C_{33}>0\) and \(C_{44}>0\), so division by them is allowed.
\item The layers are perfectly bonded: displacement and traction are continuous at each interface.
\item The load is static, there are no body forces, and the mean strain is uniform.
\end{enumerate}

\subsection*{Step 1: which fields are uniform}

Let the mean strain tensor be \(E_{ij}\). The stack varies along \(x_3\) alone, so we look for a displacement of the form
\begin{equation}
u_i=\sum_j E_{ij}x_j+w_i(x_3),\qquad w_i(x_3+d)=w_i(x_3),
\end{equation}
with continuous \(w_i\). Differentiation gives
\begin{equation}
\varepsilon_{ij}=E_{ij}+\tfrac12\left(w_i'\,\delta_{j3}+w_j'\,\delta_{i3}\right).
\end{equation}
The correction vanishes when neither index is 3. Therefore \(\varepsilon_1,\varepsilon_2,\varepsilon_6\) are uniform. The other strains vary, but
\begin{equation}
\langle w_i'\rangle=\frac{w_i(d)-w_i(0)}{d}=0,
\end{equation}
so \(\langle\varepsilon_{ij}\rangle=E_{ij}\), as the name mean strain requires.

The stresses also depend on \(x_3\) alone. Equilibrium, \(\sum_j\partial\sigma_{ij}/\partial x_j=0\), then reduces to \(d\sigma_{i3}/dx_3=0\) inside each layer. Traction continuity joins these constants across the interfaces. Therefore \(\sigma_3,\sigma_4,\sigma_5\) are uniform through the whole stack.

Each Voigt index thus has one uniform partner: the strain for 1, 2, 6 and the stress for 3, 4, 5. The effective stiffness is defined by the linear relation between \(\langle\sigma_I\rangle\) and \(\langle\varepsilon_I\rangle\).

\subsection*{Step 2: normal traction}

Within a layer, Hooke's law for the normal components reads
\begin{align}
\sigma_1&=C_{11}\varepsilon_1+C_{12}\varepsilon_2+C_{13}\varepsilon_3,\label{s1}\\
\sigma_2&=C_{12}\varepsilon_1+C_{11}\varepsilon_2+C_{13}\varepsilon_3,\label{s2}\\
\sigma_3&=C_{13}(\varepsilon_1+\varepsilon_2)+C_{33}\varepsilon_3.\label{s3}
\end{align}
The strain \(\varepsilon_3\) jumps at interfaces. We solve \eqref{s3} for it, so that the right-hand side contains uniform fields multiplied by layer constants:
\begin{equation}
\varepsilon_3=\frac{1}{C_{33}}\,\sigma_3-\frac{C_{13}}{C_{33}}(\varepsilon_1+\varepsilon_2).\label{e3}
\end{equation}
The uniform fields can be taken outside the average:
\begin{equation}
\langle\varepsilon_3\rangle=\left\langle\frac1{C_{33}}\right\rangle\sigma_3-\left\langle\frac{C_{13}}{C_{33}}\right\rangle(\varepsilon_1+\varepsilon_2).
\end{equation}
Solving for the traction gives
\begin{equation}
\sigma_3=\frac{\langle C_{13}/C_{33}\rangle}{\langle1/C_{33}\rangle}(\varepsilon_1+\varepsilon_2)+\frac{1}{\langle1/C_{33}\rangle}\langle\varepsilon_3\rangle .\label{s3eff}
\end{equation}
The coefficients are the first two effective constants,
\begin{equation}
C_{33}^*=\left\langle\frac1{C_{33}}\right\rangle^{-1},\qquad
C_{13}^*=\frac{\langle C_{13}/C_{33}\rangle}{\langle1/C_{33}\rangle}.\label{c33}
\end{equation}

\subsection*{Step 3: in-plane stress}

Substituting \eqref{e3} into \eqref{s1} removes the discontinuous strain:
\begin{equation}
\sigma_1=\left(C_{11}-\frac{C_{13}^2}{C_{33}}\right)\varepsilon_1+\left(C_{12}-\frac{C_{13}^2}{C_{33}}\right)\varepsilon_2+\frac{C_{13}}{C_{33}}\,\sigma_3 .
\end{equation}
All fields on the right are uniform. We average the coefficients and insert \eqref{s3eff} for \(\sigma_3\). The last term becomes
\begin{equation}
\left\langle\frac{C_{13}}{C_{33}}\right\rangle\sigma_3=
\frac{\langle C_{13}/C_{33}\rangle^2}{\langle1/C_{33}\rangle}(\varepsilon_1+\varepsilon_2)+
\frac{\langle C_{13}/C_{33}\rangle}{\langle1/C_{33}\rangle}\langle\varepsilon_3\rangle .
\end{equation}
Collecting the factors of \(\varepsilon_1\) and \(\varepsilon_2\) yields
\begin{align}
C_{11}^*&=\left\langle C_{11}-\frac{C_{13}^2}{C_{33}}\right\rangle+\frac{\langle C_{13}/C_{33}\rangle^2}{\langle1/C_{33}\rangle},\label{c11}\\
C_{12}^*&=\left\langle C_{12}-\frac{C_{13}^2}{C_{33}}\right\rangle+\frac{\langle C_{13}/C_{33}\rangle^2}{\langle1/C_{33}\rangle}.\label{c12}
\end{align}
The factor of \(\langle\varepsilon_3\rangle\) is again \(C_{13}^*\), so the effective stiffness matrix is symmetric. Exchanging indices 1 and 2 turns \eqref{s1} into \eqref{s2}, and the same steps give \(C_{22}^*=C_{11}^*\) and \(C_{23}^*=C_{13}^*\).

\subsection*{Step 4: shear}

For shear across the interfaces the stress \(\sigma_4\) is uniform. Averaging \(\varepsilon_4=\sigma_4/C_{44}\) gives \(\langle\varepsilon_4\rangle=\langle1/C_{44}\rangle\sigma_4\), and index 5 behaves identically. For in-plane shear the strain \(\varepsilon_6\) is uniform. Averaging \(\sigma_6=C_{66}\varepsilon_6\) gives \(\langle\sigma_6\rangle=\langle C_{66}\rangle\varepsilon_6\). Thus
\begin{equation}
C_{44}^*=C_{55}^*=\left\langle\frac1{C_{44}}\right\rangle^{-1},\qquad C_{66}^*=\langle C_{66}\rangle .\label{shear}
\end{equation}
No layer couples normal strains to shear stresses in these axes, so the average introduces no such coupling. Equations \eqref{c33}, \eqref{c11}, \eqref{c12} and \eqref{shear} give the complete effective tensor, which has the tetragonal form.

\subsection*{Energy and mechanical stability}

For each index \(I\), either \(\sigma_I\) or \(\varepsilon_I\) is uniform and can be taken outside an average. Hence \(\langle\sigma_I\varepsilon_I\rangle=\langle\sigma_I\rangle\langle\varepsilon_I\rangle\), and summation over \(I\) gives
\begin{equation}
\sum_{I,J}C_{IJ}^*\langle\varepsilon_I\rangle\langle\varepsilon_J\rangle=
\left\langle\sum_{I,J}C_{IJ}\,\varepsilon_I\varepsilon_J\right\rangle .
\end{equation}
The effective medium therefore stores the same mean energy as the layers. If the mean strain is nonzero, the local strain cannot vanish throughout the period. By premise 3 the right-hand side is then positive. A laminate of mechanically stable layers is mechanically stable under uniform mean strain.

\subsection*{Two layers: the size of the corrections}

For two layers, let \(\Delta C=C^{(1)}-C^{(2)}\) and
\begin{equation}
D=f_1C_{33}^{(2)}+f_2C_{33}^{(1)} .
\end{equation}
Since \(\langle1/C_{33}\rangle=D/(C_{33}^{(1)}C_{33}^{(2)})\), the harmonic mean is \(C_{33}^*=C_{33}^{(1)}C_{33}^{(2)}/D\). With \(f_1+f_2=1\), expansion gives
\begin{equation}
\langle C_{33}\rangle D-C_{33}^{(1)}C_{33}^{(2)}=f_1f_2(\Delta C_{33})^2,
\end{equation}
and therefore
\begin{equation}
C_{33}^*=\langle C_{33}\rangle-\frac{f_1f_2(\Delta C_{33})^2}{D}.\label{two33}
\end{equation}
For the in-plane constant, set \(a_i=f_i/C_{33}^{(i)}\) and \(p_i=C_{13}^{(i)}\). The terms in \eqref{c11} beyond \(\langle C_{11}\rangle\) are
\begin{equation}
-(a_1p_1^2+a_2p_2^2)+\frac{(a_1p_1+a_2p_2)^2}{a_1+a_2}
=-\frac{a_1a_2(p_1-p_2)^2}{a_1+a_2},
\end{equation}
and inserting \(a_i\) gives
\begin{equation}
C_{11}^*=\langle C_{11}\rangle-\frac{f_1f_2(\Delta C_{13})^2}{D}.\label{two11}
\end{equation}
Both corrections are quadratic in the contrast between the layers. For cubic layers, \(\langle C_{33}\rangle=\langle C_{11}\rangle\) and \(\Delta C_{13}=\Delta C_{12}\), so subtraction gives
\begin{equation}
C_{11}^*-C_{33}^*=\frac{f_1f_2\left[(\Delta C_{11})^2-(\Delta C_{12})^2\right]}{D}.\label{aniso}
\end{equation}
Stacking cubic layers thus produces a tetragonal difference whenever the bracket is nonzero.

\subsection*{From static loads to long waves}

A longitudinal wave along \(x_3\) tests the static result directly. Let layer \(i\) have mass density \(\rho_i\), and let the fields vary in time as \(e^{-i\omega t}\). Hooke's law and Newton's law give
\begin{equation}
\frac{d}{dx_3}\begin{pmatrix}u_3\\ \sigma_3\end{pmatrix}=
\begin{pmatrix}0&1/C_{33}\\-\rho\omega^2&0\end{pmatrix}
\begin{pmatrix}u_3\\ \sigma_3\end{pmatrix}.
\end{equation}
The square of this matrix is \(-\rho\omega^2/C_{33}\) times the unit matrix. Its exponential over layer \(i\) is therefore
\begin{equation}
T_i=\begin{pmatrix}\cos\theta_i&\sin\theta_i/(\omega Z_i)\\-\omega Z_i\sin\theta_i&\cos\theta_i\end{pmatrix},
\end{equation}
where \(\theta_i=\omega h_i\sqrt{\rho_i/C_{33}^{(i)}}\) and \(Z_i=\sqrt{\rho_iC_{33}^{(i)}}\). Both fields are continuous at interfaces, so \(T_2T_1\) carries them through a period. A Bloch wave with wavenumber \(q\) gains the factor \(e^{iqd}\). Since \(\det(T_2T_1)=1\), the two eigenvalues are \(e^{\pm iqd}\), and half the trace gives
\begin{equation}
\cos qd=\cos\theta_1\cos\theta_2-\frac12\left(\frac{Z_1}{Z_2}+\frac{Z_2}{Z_1}\right)\sin\theta_1\sin\theta_2 .
\end{equation}
On the branch where \(\omega\to0\) as \(q\to0\), expansion to second order yields
\begin{equation}
(qd)^2=\omega^2(h_1\rho_1+h_2\rho_2)\left(\frac{h_1}{C_{33}^{(1)}}+\frac{h_2}{C_{33}^{(2)}}\right)
=\omega^2d^2\langle\rho\rangle\left\langle\frac1{C_{33}}\right\rangle .
\end{equation}
Hence
\begin{equation}
\lim_{q\to0}\frac{\omega^2}{q^2}=\frac{C_{33}^*}{\langle\rho\rangle}.
\end{equation}
With wavelength \(\lambda=2\pi/q\), the limit means \(d/\lambda\to0\). Replacing \(C_{33}\) by \(C_{44}\), and the longitudinal fields by \(u_1,\sigma_5\), gives the corresponding result for a transverse wave along \(x_3\). For other directions, premise 5 is applied to each period: the mean strain is taken as uniform across it and inertia is dropped.

\subsection*{Numerical illustration: Si/Ge (001)}

Consider a model superlattice with 6 nm of Si and 4 nm of Ge per period. The layers are assigned their bulk stiffnesses and satisfy the premises above. The compiled values are, for Si (Oses 2018), \(C_{11}=165.64\), \(C_{12}=63.94\) and \(C_{44}=79.51\) GPa, and for Ge (R{\aa}sander 2015), \(C_{11}=129\), \(C_{12}=48\) and \(C_{44}=67\) GPa. Both sets satisfy \(C_{11}>C_{12}>0\) and \(C_{44}>0\), which suffices for a positive elastic energy in a cubic crystal.

The thickness fractions are 0.60 for Si and 0.40 for Ge. Setting \(C_{13}=C_{12}\), \(C_{33}=C_{11}\) and \(C_{66}=C_{44}\) in each layer gives the following constants, listed beside the plain thickness averages of the corresponding layer constants.

\begin{center}
\begin{tabular}{lcc}
Constant & Effective value (GPa) & Thickness average (GPa)\\
\hline
\(C_{11}\) & 150.6 & 151.0\\
\(C_{12}\) & 57.1 & 57.6\\
\(C_{13}\) & 56.6 & 57.6\\
\(C_{33}\) & 148.7 & 151.0\\
\(C_{44}\) & 74.0 & 74.5\\
\(C_{66}\) & 74.5 & 74.5
\end{tabular}
\end{center}

The tetragonal differences are \(C_{11}^*-C_{33}^*=1.8\) GPa, in agreement with \eqref{aniso}, and \(C_{66}^*-C_{44}^*=0.52\) GPa.

Now stretch this superlattice along [001] by a mean strain of 0.1\% while its in-plane strains are held at zero. The uniform normal stress is \(\sigma_3=C_{33}^*\langle\varepsilon_3\rangle=149\) MPa. Equation \eqref{e3} then gives a normal strain of 0.0898\% in Si and 0.115\% in Ge. The softer Ge layers stretch more, and the thickness-weighted mean of the two strains returns the imposed 0.1\%.